# Direct and exchange coefficients of l^N l' from parent elements

An atom has \(N\) equivalent electrons in a shell \(l\) and one electron in another shell \(l'\ne l\). The states are antisymmetric in all \(N+1\) electrons. They are built from a parent term \(\alpha_1L_1S_1\) of \(l^N\) by coupling in the order

\[
|(L_1l')L,\,(S_1\tfrac12)S\rangle .
\]

The label \(\alpha_1\), needed when a parent term occurs more than once, is understood below. Unprimed \(L_1S_1\) belongs to the bra and primed \(L_1'S_1'\) to the ket. All terms share one set of radial functions \(P_l,P_{l'}\). Spin–orbit coupling and other configurations are left out.

Reduced elements are defined by

\[
\langle jm|T^k_q|j'm'\rangle=(-1)^{j-m}
\begin{pmatrix}j&k&j'\\-m&q&m'\end{pmatrix}\langle j\|T^k\|j'\rangle .
\]

The unit orbital tensor has \(\langle l\|u^k\|l\rangle=1\) in either shell. The core operators are

\[
U^k=\sum_{i=1}^N u^k(i),\qquad V^{(1k)}=\sum_{i=1}^N s(i)\,u^k(i),\qquad \langle\tfrac12\|s\|\tfrac12\rangle=\sqrt{3/2}.
\]

Elements of \(U^k\) are reduced in orbital space, those of \(V^{(1k)}\) in both spaces. The spherical tensor \(C^k\) has

\[
c_k(a,b)=\langle a\|C^k\|b\rangle=(-1)^a\sqrt{(2a+1)(2b+1)}\begin{pmatrix}a&k&b\\0&0&0\end{pmatrix}.
\]

Two standard results of angular-momentum algebra are taken as known. The first is the scalar-product theorem for tensors acting on different parts of a system:

\[
\langle(j_1j_2)J|T^k\!\cdot R^k|(j_1'j_2')J\rangle=(-1)^{j_1'+j_2+J}
\begin{Bmatrix}J&j_2&j_1\\k&j_1'&j_2'\end{Bmatrix}
\langle j_1\|T^k\|j_1'\rangle\langle j_2\|R^k\|j_2'\rangle. \tag{1}
\]

The second is the value of a 6j symbol containing a zero:

\[
\begin{Bmatrix}a&b&c\\0&c&b\end{Bmatrix}=\frac{(-1)^{a+b+c}}{\sqrt{(2b+1)(2c+1)}}. \tag{2}
\]

## (a) Reduce the antisymmetrized matrix element to a direct and an exchanged part

**Solution.** Let \(\psi\) be the antisymmetric, normalized core function and \(\varphi\) the outer orbital, coupled as above. With \(P_{i,N+1}\) exchanging all coordinates of two electrons,

\[
\Psi=\frac1{\sqrt{N+1}}\Big(1-\sum_{i=1}^NP_{i,N+1}\Big)\psi(1\ldots N)\varphi(N+1).
\]

The \(N+1\) terms are mutually orthogonal because \(l\ne l'\), which fixes the normalization. The Coulomb operator is symmetric and \(\Psi'\) antisymmetric, so each of the \(N+1\) terms in the bra contributes equally. This gives a factor \((N+1)/\sqrt{N+1}\), and the remaining \(\sqrt{N+1}\) cancels the normalization of \(\Psi'\).

In the term without \(P\), pairs inside the core give the core's own repulsion, which is diagonal in \(L_1S_1\) but can couple repeated parent terms with different \(\alpha_1\), and pairs \((i,N+1)\) give the direct interaction. In the term with \(P_{i,N+1}\), electrons \(i\) and \(N+1\) are both in different shells in bra and ket. Orthogonality then leaves only the interaction of that pair. Hence the inter-shell matrix is

\[
\Big\langle\psi\varphi\Big|\sum_i\frac1{r_{i,N+1}}(1-P_{i,N+1})\Big|\psi'\varphi\Big\rangle .
\]

Insert \(1/r_{12}=\sum_k(r_<^k/r_>^{k+1})\,C^k(1)\cdot C^k(2)\). The result is \(\sum_kf_kF^k+\sum_kg_kG^k\), where the radial weights accompanying \(r_<^k/r_>^{k+1}\) are \(P_l^2(r_1)P_{l'}^2(r_2)\) in \(F^k\) and \(P_l(r_1)P_{l'}(r_1)P_l(r_2)P_{l'}(r_2)\) in \(G^k\).

## (b) Find the direct coefficient \(f_k\)

**Solution.** Within one shell \(C^k=c_k(l,l)\,u^k\), since both sides have the same reduced element. The sum over core electrons therefore becomes

\[
\sum_iC^k(i)\cdot C^k(N+1)\to c_k(l,l)c_k(l',l')\,U^k\cdot u^k(N+1).
\]

Apply (1) with \(j_1=L_1\), \(j_1'=L_1'\) and \(j_2=j_2'=l'\), and define

\[
W_r=(-1)^{L_1'+l'+L}\begin{Bmatrix}L&l'&L_1\\r&L_1'&l'\end{Bmatrix}.
\]

Spin is a spectator, so

\[
f_k=\delta_{S_1S_1'}\,c_k(l,l)\,c_k(l',l')\,W_k\,\langle L_1S_1\|U^k\|L_1'S_1\rangle. \tag{3}
\]

For \(k=0\), \(U^0_0=N/\sqrt{2l+1}\), whose reduced element is \(N\sqrt{(2L_1+1)/(2l+1)}\). Equation (2) gives \(W_0=1/\sqrt{(2L_1+1)(2l'+1)}\), and \(c_0(l,l)=\sqrt{2l+1}\). The product is \(f_0=N\) on the diagonal, as required for \(N\) pairs of charges.

## (c) Write the exchange of one pair as an operator that keeps each electron in its shell

**Solution.** First take the pair coupled to \(L,S\). After \(P_{12}\), electron 1 is in \(l'\) and electron 2 in \(l\), but the coupling order is still \(l,l'\). Restoring the order of the electrons costs \((-1)^{l+l'-L}\) in orbital space and \((-1)^{1-S}\) in spin space. Equation (1) then gives

\[
(-1)^{2l'+L}\begin{Bmatrix}L&l'&l\\k&l'&l\end{Bmatrix}c_k(l,l')c_k(l',l),
\qquad c_k(l',l)=(-1)^{l'-l}c_k(l,l').
\]

Including the minus sign from antisymmetry, the phases multiply to \(-(-1)^{1-S}=(-1)^S\). The pair coefficient is

\[
(-1)^Sc_k(l,l')^2\begin{Bmatrix}l&l'&L\\l&l'&k\end{Bmatrix}. \tag{4}
\]

In a core of several electrons the pair does not have definite \(L,S\), so (4) must be turned into an operator. Since \(s_1\cdot s_2\) is \(1/4\) for \(S=1\) and \(-3/4\) for \(S=0\),

\[
(-1)^S=-(\tfrac12+2s_1\cdot s_2).
\]

For the orbital factor use Racah's sum rule,

\[
\begin{Bmatrix}l&l'&L\\l&l'&k\end{Bmatrix}=\sum_r(-1)^{k+L+r}(2r+1)
\begin{Bmatrix}l&l&r\\l'&l'&k\end{Bmatrix}\begin{Bmatrix}l&l&r\\l'&l'&L\end{Bmatrix}.
\]

By (1), the last symbol equals \((-1)^{l+l'+L}\langle u^r(1)\cdot u^r(2)\rangle_L\). The total phase is \((-1)^{k+l+l'+r}=(-1)^r\), because \(c_k(l,l')\) vanishes unless \(k+l+l'\) is even. The exchange operator multiplying \(G^k\) is therefore

\[
-c_k(l,l')^2\sum_r(-1)^r(2r+1)\begin{Bmatrix}l&l&r\\l'&l'&k\end{Bmatrix}
(\tfrac12+2s_1\cdot s_2)\,u^r(1)\cdot u^r(2). \tag{5}
\]

Both forms are diagonal in the complete basis of coupled pair states and agree there. They are thus the same operator, whatever the pair is coupled to.

## (d) Find \(g_k\), its selection rules, and the case of an outer s electron

**Solution.** Sum (5) over the core: \(u^r(i)\) becomes \(U^r\) and \(s(i)u^r(i)\) becomes \(V^{(1r)}\). Apply (1) in orbital space, which gives \(W_r\). For the spin-dependent part apply it again in spin space, which gives \(\sqrt{3/2}\,X\) with

\[
X=(-1)^{S_1'+1/2+S}\begin{Bmatrix}S&\frac12&S_1\\1&S_1'&\frac12\end{Bmatrix}.
\]

As \(2\sqrt{3/2}=\sqrt6\),

\[
\begin{aligned}
g_k=-c_k(l,l')^2\sum_r&(-1)^r(2r+1)\begin{Bmatrix}l&l&r\\l'&l'&k\end{Bmatrix}W_r\\
&\times\Big[\tfrac12\delta_{S_1S_1'}\langle\|U^r\|\rangle+\sqrt6\,X\,\langle\|V^{(1r)}\|\rangle\Big],
\end{aligned}\tag{6}
\]

where \(0\le r\le2\min(l,l')\) and the reduced elements stand between \(L_1S_1\) and \(L_1'S_1'\).

Equations (3) and (6) hold for equal and for different parents. The direct interaction conserves the parent spin. Exchange can change it by at most one unit, and then only through \(V^{(1r)}\). The signs of off-diagonal coefficients depend on the phases chosen for the parents, so all parent elements must come from one consistent set of states.

For \(l'=0\) only \(r=0\) and \(k=l\) occur. Then \(c_l(l,0)^2=1\), the 6j symbol in (5) is \(1/\sqrt{2l+1}\), and \(u^0\cdot u^0=1/\sqrt{2l+1}\). The exchange operator reduces to

\[
-\frac{1}{2l+1}\Big(\frac N2+2\,\mathbf S_1\cdot\mathbf s\Big)G^l .
\]

It couples no different parents. Since \(2\mathbf S_1\cdot\mathbf s\) is \(S_1\) for \(S=S_1+\frac12\) and \(-(S_1+1)\) for \(S=S_1-\frac12\), the low-spin term lies \((2S_1+1)G^l/(2l+1)\) above the high-spin one. When \(l\) and \(l'\) are both nonzero, ranks \(r>0\) enter and parent coupling becomes possible.

Equations (3) and (6) were compared with matrix elements between explicit determinant states for \(pd\), \(p^2d\), \(p^3d\) and \(d^2p\), off-diagonal signs included. The largest absolute difference is \(4\times10^{-15}\) (see the numerical output). None of these cores has a repeated term.

## (e) Obtain the parent elements and core energies of \(p^2\)

**Solution.** For \(L+S\) even, the coupled product \(|l^2LS\rangle\) is already antisymmetric and normalized. Both electrons contribute equally, so the one-particle operator acting on the second electron is doubled:

\[
\langle LS\|U^k\|L'S\rangle=2(-1)^{L+k}\sqrt{(2L+1)(2L'+1)}\begin{Bmatrix}l&L&l\\L'&l&k\end{Bmatrix}.
\]

For \(V^{(1k)}\) the same orbital expression is multiplied by the spin factor

\[
(-1)^S\sqrt{(2S+1)(2S'+1)}\begin{Bmatrix}\frac12&S&\frac12\\S'&\frac12&1\end{Bmatrix}\sqrt{\tfrac32}.
\]

As an example take \(\langle{}^3P\|V^{(11)}\|{}^1D\rangle\). The orbital factor is \(2\sqrt{15}\cdot\frac16=\sqrt{15}/3\). The spin factor is \(-\sqrt3\cdot\frac1{\sqrt6}\cdot\sqrt{3/2}=-\sqrt3/2\). The product is \(-\sqrt5/2\). The other elements needed here are

- \(^3P\)–\(^3P\): \(U^{0,1,2}=2,\,1,\,-1\) and \(V^{(10),(11),(12)}=\sqrt6,\ \sqrt6/2,\ -\sqrt6/2\);
- \(^3P\)–\(^1D\): \(V^{(12)}=-3/2\); \(^3P\)–\(^1S\): \(V^{(11)}=1\);
- \(^1D\)–\(^1D\): \(U^{0,1,2}=2\sqrt{15}/3,\ \sqrt5,\ \sqrt{21}/3\);
- \(^1D\)–\(^1S\): \(U^2=2\sqrt3/3\); \(^1S\)–\(^1S\): \(U^0=2\sqrt3/3\).

The core energy follows from \(\sum_{i<j}u^k(i)\cdot u^k(j)=\frac12[U^k\cdot U^k-\sum_iu^k(i)\cdot u^k(i)]\). Each one-electron square is \(1/(2l+1)\). Inserting intermediate terms in \(U^k\cdot U^k\) gives the coefficient of \(F^k(l,l)\),

\[
\frac{c_k(l,l)^2}{2}\Big[\sum_{L'}\frac{|\langle LS\|U^k\|L'S\rangle|^2}{2L+1}-\frac N{2l+1}\Big].
\]

With \(c_2(p,p)^2=6/5\), the coefficients of \(F^2(pp)\) are

\[
{}^3P:\ \tfrac35(\tfrac13-\tfrac23)=-\tfrac15,\qquad
{}^1D:\ \tfrac35(\tfrac{11}{15}-\tfrac{10}{15})=\tfrac1{25},\qquad
{}^1S:\ \tfrac35(\tfrac43-\tfrac23)=\tfrac25 .
\]

## (f) Construct the \(p^2d\) coefficients, including parent couplings

**Solution.** The parent \(^3P\) gives \(^{2,4}P,{}^{2,4}D,{}^{2,4}F\); \(^1D\) gives \(^2S,{}^2P,{}^2D,{}^2F,{}^2G\); \(^1S\) gives \(^2D\). Two calculations show how the formulas work.

The direct \(^1D\)–\(^1S\) coupling in \(^2D\) has \(c_2(p,p)c_2(d,d)=\sqrt{6/5}\sqrt{10/7}=\sqrt{12/7}\), as both factors are negative, and \(W_2=1/5\) by (2). Hence

\[
f_2=\sqrt{\tfrac{12}7}\cdot\tfrac15\cdot\tfrac2{\sqrt3}=\tfrac{4\sqrt7}{35}.
\]

For the \(^3P\)–\(^1D\) exchange coupling in \(^2D\), \(X=-1/\sqrt6\), so \(\sqrt6X=-1\). With \(c_1(p,d)^2=2\), the two ranks contribute to \(g_1\)

\[
\begin{aligned}
r=1:&\quad 6\Big(-\tfrac{\sqrt5}{10}\Big)\tfrac{\sqrt{21}}{30}\cdot\tfrac{\sqrt5}{2}=-\tfrac{\sqrt{21}}{20},\\
r=2:&\quad -10\Big(\tfrac{\sqrt{21}}{30}\Big)\Big(-\tfrac1{10}\Big)\cdot\tfrac32=+\tfrac{\sqrt{21}}{20}.
\end{aligned}
\]

They cancel, although each rank is allowed. The same coupling survives in \(g_3\). The full set is:

| Term | Parents | \(f_2\) | \(g_1\) | \(g_3\) |
|---|---|---|---|---|
| \(^4P\) | \(^3P,{}^3P\) | −1/5 | 4/15 | −9/35 |
| \(^4D\) | \(^3P,{}^3P\) | 1/5 | −2/5 | −9/35 |
| \(^4F\) | \(^3P,{}^3P\) | −2/35 | −2/5 | −18/245 |
| \(^2S\) | \(^1D,{}^1D\) | 2/5 | −1/15 | −9/35 |
| \(^2P\) | \(^3P,{}^3P\) | −1/5 | −2/15 | 9/70 |
| \(^2P\) | \(^3P,{}^1D\) | 0 | 1/5 | 9/70 |
| \(^2P\) | \(^1D,{}^1D\) | 1/5 | 0 | −3/14 |
| \(^2D\) | \(^3P,{}^3P\) | 1/5 | 1/5 | 9/70 |
| \(^2D\) | \(^3P,{}^1D\) | 0 | 0 | 3√21/98 |
| \(^2D\) | \(^3P,{}^1S\) | 0 | −√3/5 | 3√3/35 |
| \(^2D\) | \(^1D,{}^1D\) | −3/35 | 1/15 | −69/490 |
| \(^2D\) | \(^1D,{}^1S\) | 4√7/35 | −√7/15 | −3√7/245 |
| \(^2D\) | \(^1S,{}^1S\) | 0 | −2/15 | −3/35 |
| \(^2F\) | \(^3P,{}^3P\) | −2/35 | 1/5 | 9/245 |
| \(^2F\) | \(^3P,{}^1D\) | 0 | −√6/5 | 6√6/245 |
| \(^2F\) | \(^1D,{}^1D\) | −8/35 | 0 | −3/49 |
| \(^2G\) | \(^1D,{}^1D\) | 4/35 | −2/5 | −3/245 |

## (g) Find the levels for a set of model integrals and assess parent mixing

Take \(F^2(pp)=0.20\), \(F^2(pd)=0.10\), \(G^1(pd)=0.06\) and \(G^3(pd)=0.03\) hartree. The \(F^0\) and one-electron energies, common to all terms, are omitted.

**Solution.** For \(^2F\) the diagonal energies are \(-0.03261\) (\(^3P\)) and \(-0.01669\) (\(^1D\)) hartree. The coupling is

\[
-\tfrac{\sqrt6}5(0.06)+\tfrac{6\sqrt6}{245}(0.03)=-0.02759\ \text{hartree}.
\]

The mean is \(-0.02465\) and half the separation \(0.00796\), so

\[
E=-0.02465\pm\sqrt{0.00796^2+0.02759^2}=-0.0534,\ +0.0041\ \text{hartree}.
\]

The lower state is 64% \(^3P\) and 36% \(^1D\). Without parent coupling it would lie above \(^4P\) and \(^4D\), which are at \(-0.0517\) hartree; with coupling it lies below them. In \(^2P\) the diagonal separation is larger, \(0.0857\) hartree, and the coupling smaller, \(0.0159\). The lower state there remains 97% \(^3P\).

For \(^2D\), in the order \(^3P,{}^1D,{}^1S\), the matrix in hartree is

\[
H=\begin{pmatrix}-0.00414&0.00421&-0.01633\\0.00421&-0.00080&0.01868\\-0.01633&0.01868&0.06943\end{pmatrix}.
\]

Its lower two states have \(^3P:{}^1D:{}^1S\) weights \(0.53:0.39:0.08\) and \(0.44:0.56:0.00\). The \(^1S\) parent promotes this mixing although it lies far away. Eliminating it at \(E\approx-0.0025\) hartree, the mean of the first two diagonal energies, adds to the \(^3P\)–\(^1D\) coupling

\[
\frac{(-0.01633)(0.01868)}{-0.0025-0.0694}\approx+0.0042\ \text{hartree},
\]

which roughly doubles it. The indirect path is thus as important as the direct element in this model.

The levels, with heights above the lowest, are:

| Term | \(E\) (hartree) | Height (eV) |
|---|---|---|
| \(^4F\) | −0.0719 | 0.00 |
| \(^2P\) | −0.0670 | 0.13 |
| \(^2F\) | −0.0534 | 0.50 |
| \(^4P,{}^4D\) | −0.0517 | 0.55 |
| \(^2D\) | −0.0141 | 1.57 |
| \(^2G\) | −0.0049 | 1.82 |
| \(^2D\) | 0.0018 | 2.00 |
| \(^2F\) | 0.0041 | 2.07 |
| \(^2P\) | 0.0244 | 2.62 |
| \(^2S\) | 0.0363 | 2.94 |
| \(^2D\) | 0.0768 | 4.05 |

The coincidence of \(^4P\) and \(^4D\) comes from the chosen integrals. From the table in (f),

\[
E({}^4D)-E({}^4P)=\tfrac25F^2(pd)-\tfrac23G^1(pd),
\]

which vanishes for \(F^2/G^1=5/3\), the ratio used here.

The average over all states gives a separate check. Between a core electron and the outer electron, every orbital scalar product of rank \(r>0\), and the spin product \(s_1\cdot s_2\), has zero trace over the configuration. Only the spin-independent \(r=0\) part of (5) survives, giving \(-Nc_k(l,l')^2/[2(2l+1)(2l'+1)]\) for each \(G^k\). The core average, with weights 9, 5 and 1, is \(-\frac2{25}F^2(pp)\). Therefore

\[
\bar E=-\tfrac2{25}(0.20)-\tfrac2{15}(0.06)-\tfrac3{35}(0.03)=-0.0266\ \text{hartree},
\]

in agreement with the weighted mean of the levels. All 150 eigenvalues of the determinant Hamiltonian also agree with the term energies, counted with their degeneracies, to within \(10^{-10}\) hartree. This confirms the algebra within the model. In a real atom, spin–orbit coupling, configuration mixing or term-dependent orbitals can change both the spacings and the parent weights.

## Table of computed values

```
pd: 24 coefficients tested, max error 1e-15
p2d: 88 coefficients tested, max error 2e-15
p3d: 136 coefficients tested, max error 4e-15
d2p: 164 coefficients tested, max error 3e-15
Input (Ha): F2pp=0.20 F2pd=0.10 G1pd=0.06 G3pd=0.03
c2(p,p)^2, c2(d,d)^2, c1(p,d)^2, c3(p,d)^2 = 6/5 10/7 2 9/7
F2pp coefficient: 3P -1/5; 1D 1/25; 1S 2/5;
Parent elements <bra||U^r||ket>, <bra||V^(1r)||ket>:
3P-3P r=0: U=2, V=sqrt(6)
3P-3P r=1: U=1, V=sqrt(6)/2
3P-3P r=2: U=-1, V=-sqrt(6)/2
3P-1D r=1: U=0, V=-sqrt(5)/2
3P-1D r=2: U=0, V=-3/2
3P-1S r=1: U=0, V=1
1D-1D r=0: U=2*sqrt(15)/3, V=0
1D-1D r=1: U=sqrt(5), V=0
1D-1D r=2: U=sqrt(21)/3, V=0
1D-1S r=2: U=2*sqrt(3)/3, V=0
1S-1S r=0: U=2*sqrt(3)/3, V=0
Coefficients of F2pd, G1pd, G3pd:
4P 3P-3P: -1/5, 4/15, -9/35
4D 3P-3P: 1/5, -2/5, -9/35
4F 3P-3P: -2/35, -2/5, -18/245
2S 1D-1D: 2/5, -1/15, -9/35
2P 3P-3P: -1/5, -2/15, 9/70
2P 3P-1D: 0, 1/5, 9/70
2P 1D-1D: 1/5, 0, -3/14
2D 3P-3P: 1/5, 1/5, 9/70
2D 3P-1D: 0, 0, 3*sqrt(21)/98
2D 3P-1S: 0, -sqrt(3)/5, 3*sqrt(3)/35
2D 1D-1D: -3/35, 1/15, -69/490
2D 1D-1S: 4*sqrt(7)/35, -sqrt(7)/15, -3*sqrt(7)/245
2D 1S-1S: 0, -2/15, -3/35
2F 3P-3P: -2/35, 1/5, 9/245
2F 3P-1D: 0, -sqrt(6)/5, 6*sqrt(6)/245
2F 1D-1D: -8/35, 0, -3/49
2G 1D-1D: 4/35, -2/5, -3/245
2D 3P-1D, G1pd: spin factor X = -sqrt(6)/6
 r=1: {1 1 r;2 2 1}=-sqrt(5)/10, W=sqrt(21)/30, part=-sqrt(21)/20
 r=2: {1 1 r;2 2 1}=sqrt(21)/30, W=-1/10, part=sqrt(21)/20
2D matrix (Ha), order 3P 1D 1S:
  -0.004143  0.004208 -0.016331
   0.004208 -0.000796  0.018682
  -0.016331  0.018682  0.069429
2P (Ha): diagonal -0.064143 0.021571, coupling 0.015857
2F (Ha): diagonal -0.032612 -0.016694, coupling -0.027594
Levels: E (Ha), height above lowest (eV), parent weights:
4F -0.071918  0.0000 3P:1.000
2P -0.066982  0.1343 3P:0.969 1D:0.031
2F -0.053372  0.5047 3P:0.639 1D:0.361
4P -0.051714  0.5498 3P:1.000
4D -0.051714  0.5498 3P:1.000
2D -0.014104  1.5732 3P:0.529 1D:0.392 1S:0.080
2G -0.004939  1.8226 1D:1.000
2D  0.001763  2.0050 3P:0.438 1D:0.559 1S:0.002
2F  0.004066  2.0676 3P:0.361 1D:0.639
2P  0.024411  2.6213 3P:0.031 1D:0.969
2S  0.036286  2.9444 1D:1.000
2D  0.076831  4.0477 3P:0.033 1D:0.049 1S:0.918
Configuration average -0.026571 Ha
```
